# Gettering time of a wafer with a finite segregation layer: verification in Python

```python
# Result under test: a metal in a wafer (thickness W, diffusivity D, sealed front)
# that touches a well-mixed layer (thickness d, segregation coefficient k =
# layer density / wafer density at the interface) relaxes to equilibrium with
# slowest time tau = W^2/(D a1^2), where a1 is the smallest positive root of
# tan(a) = -h a, and h = k d/W. The fraction 1/(1+h) stays in the wafer.
# Internal units: cm, s, K, eV.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

W = 200e-4
d = 1e-4
k = 1000.0
D = 1e-6
h = k * d / W
t_diff = W**2 / D

# Rough values for interstitial iron in silicon and a heavily doped layer
T0 = 850 + 273.15        # process temperature
E_act = 0.7              # activation energy of diffusion, rough
solubility = 1e13        # cm^-3 at T0, rough
jump = 0.2e-7            # atomic jump length, rough
C0 = 1e12                # chosen initial iron density, cm^-3
dopants = 1e20           # chosen dopant density of the layer, cm^-3
cool_rate = 5.0          # chosen cooling rate, K/s
kB = constants.k / constants.e


def mode_root(n, ratio):
    """n-th positive root of sin(a) + ratio*a*cos(a) = 0."""
    return brentq(lambda a: np.sin(a) + ratio * a * np.cos(a),
                  (n - 0.5) * np.pi, n * np.pi, xtol=1e-13)


roots = np.array([mode_root(n, h) for n in range(1, 201)])
weights = 2 * h**2 / (1 + h + h**2 * roots**2)
a1 = roots[0]
tau = t_diff / a1**2
left_final = 1 / (1 + h)


def left_series(t):
    """Fraction of the initial metal still in the wafer, from the modes."""
    return left_final + np.sum(weights * np.exp(-roots**2 * t / t_diff))


def volume_model(k_seg, v=np.inf, layer_cells=0, n=400):
    """Decay rates and modes of the discretized balances.
    layer_cells = 0: well-mixed layer; otherwise the layer is resolved, with
    trapped metal in local equilibrium with a mobile part of diffusivity D.
    v is the transfer velocity of the interface."""
    dx = W / n
    m = max(layer_cells, 1)
    dy = d / m
    capacity = np.r_[np.full(n, dx), np.full(m, k_seg * dy)]
    half_layer = dy / (2 * D) if layer_cells else 0.0
    interface = 1 / (dx / (2 * D) + half_layer + 1 / v)
    link = np.r_[np.full(n - 1, D / dx), interface, np.full(m - 1, D / dy)]
    diagonal = (np.r_[link, 0] + np.r_[0, link]) / capacity
    off = -link / np.sqrt(capacity[:-1] * capacity[1:])
    rates, vectors = eigh_tridiagonal(diagonal, off)
    return rates, vectors, capacity, n


def left_volume(model, t):
    """Fraction left in the wafer, by evolving the discretized balances."""
    rates, vectors, capacity, n = model
    start = np.zeros(len(capacity))
    start[:n] = np.sqrt(capacity[:n])
    amplitude = vectors.T @ start
    state = vectors @ (np.exp(-rates * t) * amplitude)
    return np.sum(np.sqrt(capacity[:n]) * state[:n]) / W


# Decay rates: one conserved state, then the roots in order, none missing
model = volume_model(k)
assert abs(model[0][0]) * tau < 1e-8
assert np.allclose(model[0][1:6], roots[:5]**2 / t_diff, rtol=5e-4)
assert abs(1 / model[0][1] / tau - 1) < 1e-4

# Metal left in the wafer, and its final value
times = [5.0, 50.0, tau, 300.0, 600.0]
for t in times:
    assert abs(left_volume(model, t) - left_series(t)) < 1e-4
assert abs(left_volume(model, 50 * tau) - left_final) < 1e-6

# Larger k: longer relaxation time, within the two limits
tau_sink = 4 * t_diff / np.pi**2
tau_low = t_diff / np.pi**2
tau_by_k = [1 / volume_model(x)[0][1] for x in (0.01, 10, 500, 1000, 2000, 1e9)]
assert np.all(np.diff(tau_by_k) > 0)
assert abs(tau_by_k[0] / tau_low - 1) < 1e-3
assert abs(tau_by_k[-1] / tau_sink - 1) < 1e-4

# A perfect sink nevertheless leaves less metal at every tested time
sink = volume_model(1e9)
for t in times:
    assert left_volume(sink, t) < left_volume(model, t) - 1e-5

# Hand formula a1^2 = pi^2/4 + 2/h: its error must fall as 1/h^2
def hand_square(ratio):
    return np.pi**2 / 4 + 2 / ratio


errors = [mode_root(1, x)**2 - hand_square(x) for x in (50.0, 100.0)]
assert abs(errors[0] / errors[1] - 4) < 0.15
tau_hand = t_diff / hand_square(h)

# Time to remove 99 % of the removable metal
t99 = brentq(lambda t: left_series(t) - left_final - 0.01 * (1 - left_final),
             tau, 20 * tau)
t99_one_mode = tau * np.log(weights[0] / (0.01 * (1 - left_final)))
assert abs(t99_one_mode / t99 - 1) < 1e-3
assert abs(left_volume(model, t99) - left_series(t99)) < 1e-5

# Neglected effect: layer not well mixed, stored metal trapped
root_k = np.sqrt(k)


def trapped_condition(a):
    b = a * root_k * d / W
    return np.sin(a) * np.cos(b) + root_k * np.sin(b) * np.cos(a)


tau_trapped = t_diff / brentq(trapped_condition, np.pi / 2, np.pi)**2
tau_trapped_volume = 1 / volume_model(k, layer_cells=100)[0][1]
assert abs(tau_trapped_volume / tau_trapped - 1) < 1e-4
assert tau_trapped > tau * 1.001

# Neglected effect: interface velocity that makes tau 10 % longer
a_slow = a1 / np.sqrt(1.1)
v_slow = D / W * a_slow * np.sin(a_slow) / (
    np.cos(a_slow) + np.sin(a_slow) / (h * a_slow))
assert abs(1 / volume_model(k, v=v_slow)[0][1] / (1.1 * tau) - 1) < 1e-4
v_free = D / jump
barrier = kB * T0 * np.log(v_free / v_slow)

# Neglected effects: temperature error, cooling, loading of wafer and layer
def relative_D(T):
    return np.exp(-E_act / kB * (1 / T - 1 / T0))


tau_cooler = tau / relative_D(T0 - 10)
t_cool = quad(lambda t: relative_D(T0 - cool_rate * t),
              0, (T0 - 300) / cool_rate)[0]
layer_final = k * C0 * left_final
assert C0 < solubility and layer_final < 1e-3 * dopants

print(f"wafer thickness W = {W*1e4:.0f} um")
print(f"layer thickness d = {d*1e4:.0f} um")
print(f"segregation coefficient k = {k:.0f}")
print(f"diffusivity D = {D:.1e} cm^2/s")
print(f"equivalent thickness k*d = {k*d*1e4:.0f} um")
print(f"capacity ratio h = {h:.3f}")
print(f"diffusion time W^2/D = {t_diff:.1f} s")
print(f"first root a1 = {a1:.5f}")
print(f"a1 squared = {a1**2:.5f}")
print(f"second root a2 = {roots[1]:.5f}")
print(f"slowest gettering time tau = {tau:.2f} s = {tau/60:.2f} min")
print(f"same from volume model = {1/model[0][1]:.2f} s")
print(f"second mode time = {t_diff/roots[1]**2:.2f} s")
print(f"hand formula for tau = {tau_hand:.2f} s")
print(f"lower limit of tau (h to 0) = {tau_low:.2f} s")
print(f"upper limit of tau (perfect sink) = {tau_sink:.2f} s")
print(f"final fraction left in wafer = {left_final:.4f}")
print(f"weight B1 of slowest mode = {weights[0]:.4f}")
for t in times:
    print(f"left at {t:.1f} s: layer {left_series(t):.4f}, "
          f"perfect sink {left_volume(sink, t):.4f}")
print(f"time for 99 % of removable metal = {t99:.1f} s = {t99/60:.2f} min")
print(f"same from slowest mode alone = {t99_one_mode:.1f} s")
print(f"tau for k = 500: {tau_by_k[2]:.2f} s")
print(f"tau for k = 2000: {tau_by_k[4]:.2f} s")
print(f"final fraction for k = 500: {1/(1+h/2):.4f}")
print(f"final fraction for k = 2000: {1/(1+2*h):.4f}")
print(f"tau with trapping in layer = {tau_trapped:.2f} s")
print(f"change by trapping = {100*(tau_trapped/tau-1):.2f} %")
print(f"wafer velocity scale D/W = {D/W:.2e} cm/s")
print(f"interface velocity for 10 % longer tau = {v_slow:.2e} cm/s")
print(f"barrier-free velocity (rough) = {v_free:.0f} cm/s")
print(f"extra barrier for 10 % longer tau (rough) = {barrier:.1f} eV")
print(f"process temperature = {T0:.0f} K")
print(f"activation energy of D (rough) = {E_act:.1f} eV")
print(f"tau at 10 K lower, through D alone = {tau_cooler:.0f} s")
print(f"cooling rate = {cool_rate:.0f} K/s")
print(f"cooling counts as extra time at full D = {t_cool:.0f} s")
print(f"initial iron density = {C0:.1e} cm^-3")
print(f"iron solubility (rough) = {solubility:.0e} cm^-3")
print(f"final iron density in layer = {layer_final:.2e} cm^-3")
print(f"dopant density in layer = {dopants:.0e} cm^-3")
print(f"layer iron per dopant = {layer_final/dopants:.1e}")
print("every check passed")
```

It prints:

```
wafer thickness W = 200 um
layer thickness d = 1 um
segregation coefficient k = 1000
diffusivity D = 1.0e-06 cm^2/s
equivalent thickness k*d = 1000 um
capacity ratio h = 5.000
diffusion time W^2/D = 400.0 s
first root a1 = 1.68868
a1 squared = 2.85165
second root a2 = 4.75443
slowest gettering time tau = 140.27 s = 2.34 min
same from volume model = 140.27 s
second mode time = 17.70 s
hand formula for tau = 139.50 s
lower limit of tau (h to 0) = 40.53 s
upper limit of tau (perfect sink) = 162.11 s
final fraction left in wafer = 0.1667
weight B1 of slowest mode = 0.6469
left at 5.0 s: layer 0.8763, perfect sink 0.8738
left at 50.0 s: layer 0.6248, perfect sink 0.6011
left at 140.3 s: layer 0.4047, perfect sink 0.3412
left at 300.0 s: layer 0.2429, perfect sink 0.1274
left at 600.0 s: layer 0.1756, perfect sink 0.0200
time for 99 % of removable metal = 610.4 s = 10.17 min
same from slowest mode alone = 610.4 s
tau for k = 500: 124.76 s
tau for k = 2000: 150.18 s
final fraction for k = 500: 0.2857
final fraction for k = 2000: 0.0909
tau with trapping in layer = 140.70 s
change by trapping = 0.31 %
wafer velocity scale D/W = 5.00e-05 cm/s
interface velocity for 10 % longer tau = 9.48e-04 cm/s
barrier-free velocity (rough) = 50 cm/s
extra barrier for 10 % longer tau (rough) = 1.1 eV
process temperature = 1123 K
activation energy of D (rough) = 0.7 eV
tau at 10 K lower, through D alone = 150 s
cooling rate = 5 K/s
cooling counts as extra time at full D = 25 s
initial iron density = 1.0e+12 cm^-3
iron solubility (rough) = 1e+13 cm^-3
final iron density in layer = 1.67e+14 cm^-3
dopant density in layer = 1e+20 cm^-3
layer iron per dopant = 1.7e-06
every check passed
```
